# A Linear Temperature Field Leaves a Free Body Stress-Free: verification in Python

```python
"""
Result under test: a free body with constant thermal expansion has zero stress
when its temperature change is linear in Cartesian coordinates.
Symbols: theta = temperature change, alpha = expansion coefficient,
g = temperature gradient, E = Young modulus, nu = Poisson ratio,
M = E/(1-nu) = biaxial modulus, kappa = plate curvature.
Strain order: xx, yy, zz, yz, xz, xy, with engineering shear strains.
Stress is found by minimizing elastic energy over polynomial displacements.
Tension is positive.
"""
import numpy as np
import sympy as sp
from numpy.polynomial.legendre import Legendre, leggauss


def isotropic_stiffness(young, poisson):
    lam = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
    mu = young / (2 * (1 + poisson))
    c = np.zeros((6, 6))
    c[:3, :3] = lam
    c[range(3), range(3)] += 2 * mu
    c[range(3, 6), range(3, 6)] = mu
    return c


def box_quadrature(low, high, counts):
    axes, weights = [], []
    for lo, hi, n in zip(low, high, counts):
        s, w = leggauss(n)
        axes.append((hi + lo) / 2 + (hi - lo) / 2 * s)
        weights.append((hi - lo) / 2 * w)
    grid = np.meshgrid(*axes, indexing="ij")
    wgrid = np.meshgrid(*weights, indexing="ij")
    points = np.column_stack([a.ravel() for a in grid])
    return points, (wgrid[0] * wgrid[1] * wgrid[2]).ravel()


def field_matrices(points, scale, basis):
    """Displacement and strain of each polynomial displacement function."""
    values, slopes = [], []
    for axis in range(3):
        s = points[:, axis] / scale[axis]
        top = max(b[axis + 1] for b in basis)
        values.append([Legendre.basis(n)(s) for n in range(top + 1)])
        slopes.append([Legendre.basis(n).deriv()(s) / scale[axis]
                       if n else np.zeros_like(s) for n in range(top + 1)])
    disp = np.zeros((len(points), 3, len(basis)))
    strain = np.zeros((len(points), 6, len(basis)))
    for col, (comp, i, j, k) in enumerate(basis):
        vx, vy, vz = values[0][i], values[1][j], values[2][k]
        grad = (slopes[0][i] * vy * vz, vx * slopes[1][j] * vz,
                vx * vy * slopes[2][k])
        disp[:, comp, col] = vx * vy * vz
        strain[:, comp, col] = grad[comp]
        for other in range(3):
            if other != comp:
                strain[:, 6 - comp - other, col] = grad[other]
    return disp, strain


def minimize_energy(points, weights, scale, basis, free_strain, stiffness):
    """Return displacement coefficients and stress at the given points."""
    _, strain = field_matrices(points, scale, basis)
    root = np.linalg.cholesky(stiffness).T
    factor = np.sqrt(weights)[:, None]
    matrix = np.einsum("ab,pbc->pac", root, strain) * factor[:, :, None]
    target = (free_strain @ root.T) * factor
    coef = np.linalg.lstsq(matrix.reshape(-1, len(basis)),
                           target.ravel(), rcond=1e-11)[0]
    return coef, (strain @ coef - free_strain) @ stiffness.T


def full_basis(degree):
    return [(c, i, j, k) for c in range(3) for i in range(degree + 1)
            for j in range(degree + 1 - i) for k in range(degree + 1 - i - j)]


def equal_expansion(e):
    result = np.zeros((len(e), 6))
    result[:, :3] = np.asarray(e)[:, None]
    return result


def plate_stress(free_strain_function, thickness, biaxial, z):
    """In-plane stress in a free plate, away from its edges."""
    s, w = leggauss(24)
    zq, wq = thickness * s / 2, thickness * w / 2
    e = free_strain_function(zq)
    mean = np.sum(wq * e) / thickness
    slope = 12 * np.sum(wq * e * zq) / thickness**3
    return -biaxial * (free_strain_function(z) - mean - slope * z)


def disc_stress(radius, young, poisson, free_r, free_t, n=400):
    """Radial stress in a thin free disc by direct energy minimization."""
    nodes = np.linspace(0, radius, n + 1)
    dr = radius / n
    mid = (nodes[1:] + nodes[:-1]) / 2
    radial, hoop = np.zeros((n, n + 1)), np.zeros((n, n + 1))
    rows = np.arange(n)
    radial[rows, rows], radial[rows, rows + 1] = -1 / dr, 1 / dr
    hoop[rows, rows] = hoop[rows, rows + 1] = 0.5 / mid
    radial, hoop = radial[:, 1:], hoop[:, 1:]
    c = young / (1 - poisson**2) * np.array([[1, poisson], [poisson, 1]])
    root = np.linalg.cholesky(c).T
    er, et = free_r(mid), free_t(mid)
    weight = np.sqrt(mid)
    matrix = np.vstack([
        weight[:, None] * (root[0, 0] * radial + root[0, 1] * hoop),
        weight[:, None] * root[1, 1] * hoop])
    target = np.concatenate([weight * (root[0, 0] * er + root[0, 1] * et),
                             weight * root[1, 1] * et])
    u = np.linalg.lstsq(matrix, target, rcond=None)[0]
    return mid, c[0, 0] * (radial @ u - er) + c[0, 1] * (hoop @ u - et)


# Symbolic check of the displacement and of the compatibility condition.
X = sp.symbols("x y z", real=True)
al, a0 = sp.symbols("alpha a", real=True)
gs = sp.symbols("gx gy gz", real=True)
theta_lin = a0 + sum(gi * xi for gi, xi in zip(gs, X))
r2 = sum(xi**2 for xi in X)
u_sym = [al * (theta_lin * X[i] - gs[i] * r2 / 2) for i in range(3)]
for i in range(3):
    for j in range(3):
        e_ij = (sp.diff(u_sym[i], X[j]) + sp.diff(u_sym[j], X[i])) / 2
        assert sp.expand(e_ij - al * theta_lin * int(i == j)) == 0


def incompatibility(theta):
    """Double curl of the strain alpha*theta*identity."""
    return [[sum(sp.LeviCivita(i, k, m) * sp.LeviCivita(j, l, m)
                 * sp.diff(al * theta, X[k], X[l])
                 for k in range(3) for l in range(3) for m in range(3))
             for j in range(3)] for i in range(3)]


theta_any = sp.Function("theta")(*X)
inc_any = incompatibility(theta_any)
laplacian = sum(sp.diff(theta_any, xi, 2) for xi in X)
for i in range(3):
    for j in range(3):
        expected = al * (int(i == j) * laplacian
                         - sp.diff(theta_any, X[i], X[j]))
        assert sp.simplify(inc_any[i][j] - expected) == 0
q = sp.symbols("q0:6")
theta_quad = (q[0] * X[0]**2 + q[1] * X[1]**2 + q[2] * X[2]**2
              + q[3] * X[0] * X[1] + q[4] * X[0] * X[2] + q[5] * X[1] * X[2])
equations = [sp.expand(v / al) for row in incompatibility(theta_quad)
             for v in row]
solution = sp.solve(equations, q, dict=True)
assert len(solution) == 1 and all(solution[0].get(v) == 0 for v in q)

# Rough typical silicon values and die data, in SI units.
E, nu = 130e9, 0.28
M = E / (1 - nu)
alpha, alpha_slope = 3.0e-6, 6.0e-9
conductivity, k_power = 120.0, 1.3
T_ref, T_cold, flux = 300.0, 350.0, 1.0e6
L, h = 10e-3, 0.5e-3
alpha_cu = 17e-6
c11, c12, c44 = 166e9, 64e9, 80e9
iso = isotropic_stiffness(E, nu)
cubic = np.diag([c11 - c12] * 3 + [c44] * 3)
cubic[:3, :3] += c12

# Free frame with a hole and an upright post: linear temperature.
boxes = [((-1, -1, -.3), (-.5, 1, .3)), ((.5, -1, -.3), (1, 1, .3)),
         ((-.5, -1, -.3), (.5, -.5, .3)), ((-.5, .5, -.3), (.5, 1, .3)),
         ((.5, .5, .3), (1, 1, 1))]
parts = [box_quadrature(lo, hi, (5, 5, 5)) for lo, hi in boxes]
pf = np.vstack([p for p, _ in parts])
wf = np.concatenate([w for _, w in parts])
theta_f = 0.4 + pf @ np.array([0.7, -0.5, 0.9])
tensor = np.array([1.0, 2.0, -0.5, 0.3, 0.2, 0.1])
frame_ratios = []
for stiffness, free in ((iso, equal_expansion(theta_f)),
                        (cubic, equal_expansion(theta_f)),
                        (iso, theta_f[:, None] * tensor)):
    _, stress = minimize_energy(pf, wf, (1, 1, 1), full_basis(4),
                                free, stiffness)
    frame_ratios.append(np.max(abs(stress)) / E)
assert max(frame_ratios) < 1e-9

# Free cube: nonlinear temperatures leave stress, even a harmonic one.
pc, wc = box_quadrature((-1, -1, -1), (1, 1, 1), (8, 8, 8))
cube = {}
for name, th in (("x^2", pc[:, 0]**2),
                 ("x^2-y^2", pc[:, 0]**2 - pc[:, 1]**2)):
    values = []
    for degree in (5, 7):
        _, stress = minimize_energy(pc, wc, (1, 1, 1), full_basis(degree),
                                    equal_expansion(th), iso)
        values.append(np.sqrt(np.sum(wc[:, None] * stress**2)
                              / (6 * np.sum(wc))) / E)
    assert values[1] > 1e-3 and values[1] > 0.7 * values[0]
    cube[name] = values

# Silicon die: free bending and two kinds of restraint.
g = flux / conductivity
dT = g * h
kappa = alpha * g
bow = kappa * L**2 / 8
half = np.array([L / 2, L / 2, h / 2])
pd, wd = box_quadrature(-half, half, (5, 5, 5))
wd = wd / wd.sum()
free_die = equal_expansion(alpha * g * pd[:, 2])
die_basis = full_basis(3)
coef, stress = minimize_energy(pd, wd, half, die_basis, free_die, iso)
free_stress = np.max(abs(stress))
probe = np.array([[0, 0, 0], [L / 2, 0, 0], [-L / 2, 0, 0]])
disp, _ = field_matrices(probe, half, die_basis)
uz = (disp @ coef)[:, 2]
bow_numeric = uz[0] - (uz[1] + uz[2]) / 2
assert free_stress < 1e-7 * M * alpha * dT
assert abs(bow_numeric / bow - 1) < 1e-6

flat_basis = [(0, 1, 0, 0), (1, 0, 1, 0), (2, 0, 0, 1), (2, 0, 0, 2)]
_, stress = minimize_energy(pd, wd, half, flat_basis, free_die, iso)
flat_peak = M * alpha * dT / 2
assert np.max(abs(stress[:, 0] + M * alpha * g * pd[:, 2])) < 1e-6 * flat_peak
rise = T_cold + dT / 2 - T_ref
copper_bound = M * (alpha_cu - alpha) * rise
misfit = equal_expansion(np.full(len(pd), (alpha - alpha_cu) * rise))
_, stress = minimize_energy(pd, wd, half, flat_basis[2:], misfit, iso)
assert np.max(abs(stress[:, 0] / copper_bound - 1)) < 1e-6

# Parabolic profile in a free square plate of unit thickness and width 4.
# The part linear in z is omitted here: the die test covers it separately.
odd, even = range(1, 12, 2), range(0, 11, 2)
plate_basis = [(0, i, j, k) for i in odd for j in even for k in (0, 2, 4, 6)]
plate_basis += [(1, i, j, k) for i in even for j in odd for k in (0, 2, 4, 6)]
plate_basis += [(2, i, j, k) for i in even for j in even for k in (1, 3, 5, 7)]
pp, wp = box_quadrature((0, 0, 0), (2, 2, .5), (12, 12, 8))
coef, _ = minimize_energy(pp, wp, (2, 2, .5), plate_basis,
                          equal_expansion(0.75 - pp[:, 2]**2), iso)
probe = np.array([[0, 0, .5], [0, 0, 0]])
_, strain = field_matrices(probe, (2, 2, .5), plate_basis)
stress = (strain @ coef - equal_expansion(0.75 - probe[:, 2]**2)) @ iso.T
plate_numeric = stress[:, 0] / M
plate_formula = np.array([1 / 6, -1 / 12])
profile_result = plate_stress(lambda z: 0.75 + z - z**2, 1, 1,
                              np.array([.5, 0]))
assert np.max(abs(profile_result - plate_formula)) < 1e-12
# The allowance covers the finite basis and the finite plate width.
assert np.max(abs(plate_numeric - plate_formula)) < 0.004

# Thin discs: temperature linear in radius, and a central hot spot.
R, spot, spot_dT = L / 2, 1e-3, 10.0
r, sr = disc_stress(R, E, nu, lambda x: alpha * dT * x / R,
                    lambda x: alpha * dT * x / R)
radial_centre = E * alpha * dT / 3
outside = r > 0.1 * R
assert np.max(abs(sr - radial_centre * (1 - r / R))[outside]) \
    < 0.01 * radial_centre
spot_stress = -E * alpha * spot_dT / 2 * (1 - spot**2 / R**2)
r, sr = disc_stress(R, E, nu, lambda x: alpha * spot_dT * (x < spot),
                    lambda x: alpha * spot_dT * (x < spot))
assert abs(sr[np.argmin(abs(r - spot / 2))] / spot_stress - 1) < 0.01

# Finite rotation: the bow slope adds a second-order radial strain.
rotation_stress = E * kappa**2 * R**2 / 16
r, sr = disc_stress(R, E, nu, lambda x: -kappa**2 * x**2 / 2,
                    lambda x: np.zeros_like(x))
assert abs(sr[np.argmin(abs(r - R / 2))] / (0.75 * rotation_stress) - 1) < 0.01


# Temperature-dependent conductivity and expansion in the free die.
def die_temperature(z):
    p = k_power - 1
    drop = p * flux * (z + h / 2) / (conductivity * T_cold**k_power)
    return (T_cold**(-p) - drop)**(-1 / p)


def die_free_strain(z):
    T = die_temperature(z)
    return (alpha * (T - T_ref) + alpha_slope / 2
            * ((T - T_cold)**2 - (T_ref - T_cold)**2))


step = h / 1000
slope = (die_temperature(step) - die_temperature(-step)) / (2 * step)
k_mid = conductivity * (die_temperature(0.0) / T_cold)**(-k_power)
assert abs(k_mid * slope / flux - 1) < 1e-5
zs = np.linspace(-h / 2, h / 2, 201)
property_stress = np.max(abs(plate_stress(die_free_strain, h, M, zs)))

print("ROUGH SILICON DATA AND DIE INPUTS")
print(f"Young modulus E = {E/1e9:.0f} GPa; Poisson ratio = {nu:.2f}")
print(f"biaxial modulus M = {M/1e9:.1f} GPa")
print(f"cubic C11, C12, C44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"expansion alpha at cold face = {alpha*1e6:.1f} ppm/K")
print(f"slope of alpha with temperature = {alpha_slope*1e6:.4f} ppm/K^2")
print(f"conductivity at cold face = {conductivity:.0f} W/(m K)")
print(f"conductivity falls as T to the power -{k_power:.1f}")
print(f"die width = {L*1e3:.1f} mm; thickness = {h*1e3:.2f} mm")
print(f"heat flux = {flux/1e4:.0f} W/cm2")
print(f"reference, cold face = {T_ref:.0f}, {T_cold:.0f} K")
print("FREE DIE, LINEAR TEMPERATURE")
print(f"gradient = {g/1e3:.3f} K/mm; face difference = {dT:.3f} K")
print(f"curvature = {kappa:.4f} 1/m; radius = {1/kappa:.1f} m")
print(f"bow, formula = {bow*1e6:.4f} um")
print(f"bow, energy minimization = {bow_numeric*1e6:.4f} um")
print(f"hot face longer than cold face by {alpha*dT*L*1e6:.4f} um")
print(f"largest computed free stress = {free_stress:.1e} Pa (rounding)")
print("SAME FACE DIFFERENCE, OTHER CONDITIONS")
print(f"held flat: hot face {-flat_peak/1e6:.3f} MPa")
print(f"held flat: cold face {flat_peak/1e6:.3f} MPa")
print(f"free, parabolic: faces {M*alpha*dT/6/1e6:.3f} MPa")
print(f"free, parabolic: mid-plane {-M*alpha*dT/12/1e6:.3f} MPa")
print(f"isotropic disc, linear in radius: centre {radial_centre/1e6:.3f} MPa")
print("TESTS IN DIMENSIONLESS FORM")
for label, value in zip(("isotropic", "cubic stiffness",
                         "anisotropic expansion"), frame_ratios):
    print(f"frame, {label}: max stress/(E*free strain) = {value:.1e}")
for name, values in cube.items():
    print(f"cube, theta={name}: rms stress/(E*free strain)")
    print(f"  degree 5: {values[0]:.5f}; degree 7: {values[1]:.5f}")
    print(f"  shift = {100*(values[1]/values[0]-1):.2f} percent")
print("parabolic plate: stress/(M*alpha*dT), face and middle")
print(f"  formula: {plate_formula[0]:.5f}, {plate_formula[1]:.5f}")
print(f"  minimization: {plate_numeric[0]:.5f}, {plate_numeric[1]:.5f}")
print("SIZE OF NEGLECTED EFFECTS IN THE DIE")
print(f"varying conductivity and alpha: {property_stress/1e3:.2f} kPa")
print(f"finite rotation, disc centre: {rotation_stress/1e3:.3f} kPa")
print(f"hot spot: radius {spot*1e3:.1f} mm, excess {spot_dT:.0f} K")
print(f"  thin isotropic disc, radius {R*1e3:.1f} mm; stress {spot_stress/1e6:.2f} MPa")
print(f"rough copper expansion = {alpha_cu*1e6:.0f} ppm/K")
print(f"mean die rise above reference = {rise:.2f} K")
print(f"rigid copper base at mean die temperature: {copper_bound/1e6:.0f} MPa")
print("all assertions hold")
```

Printed output:

```
ROUGH SILICON DATA AND DIE INPUTS
Young modulus E = 130 GPa; Poisson ratio = 0.28
biaxial modulus M = 180.6 GPa
cubic C11, C12, C44 = 166, 64, 80 GPa
expansion alpha at cold face = 3.0 ppm/K
slope of alpha with temperature = 0.0060 ppm/K^2
conductivity at cold face = 120 W/(m K)
conductivity falls as T to the power -1.3
die width = 10.0 mm; thickness = 0.50 mm
heat flux = 100 W/cm2
reference, cold face = 300, 350 K
FREE DIE, LINEAR TEMPERATURE
gradient = 8.333 K/mm; face difference = 4.167 K
curvature = 0.0250 1/m; radius = 40.0 m
bow, formula = 0.3125 um
bow, energy minimization = 0.3125 um
hot face longer than cold face by 0.1250 um
largest computed free stress = 4.9e-08 Pa (rounding)
SAME FACE DIFFERENCE, OTHER CONDITIONS
held flat: hot face -1.128 MPa
held flat: cold face 1.128 MPa
free, parabolic: faces 0.376 MPa
free, parabolic: mid-plane -0.188 MPa
isotropic disc, linear in radius: centre 0.542 MPa
TESTS IN DIMENSIONLESS FORM
frame, isotropic: max stress/(E*free strain) = 9.1e-15
frame, cubic stiffness: max stress/(E*free strain) = 1.2e-14
frame, anisotropic expansion: max stress/(E*free strain) = 1.2e-14
cube, theta=x^2: rms stress/(E*free strain)
  degree 5: 0.10422; degree 7: 0.10017
  shift = -3.89 percent
cube, theta=x^2-y^2: rms stress/(E*free strain)
  degree 5: 0.08441; degree 7: 0.08169
  shift = -3.22 percent
parabolic plate: stress/(M*alpha*dT), face and middle
  formula: 0.16667, -0.08333
  minimization: 0.16661, -0.08338
SIZE OF NEGLECTED EFFECTS IN THE DIE
varying conductivity and alpha: 4.56 kPa
finite rotation, disc centre: 0.127 kPa
hot spot: radius 1.0 mm, excess 10 K
  thin isotropic disc, radius 5.0 mm; stress -1.87 MPa
rough copper expansion = 17 ppm/K
mean die rise above reference = 52.08 K
rigid copper base at mean die temperature: 132 MPa
all assertions hold
```
